\section*{What a room-temperature high-low capacitance measurement misses in SiC}

\section{Two traps and two clocks}

Take one electron trap at the interface between an oxide and n-type silicon carbide. It holds an electron, and the conduction band beside it is empty. The electron can then leave but not return. If the level lies an energy $E$ below the band edge, the mean time before it leaves is
\begin{equation}
t_{\rm em}(E)=\frac{e^{E/kT}}{\nu},
\end{equation}
where $\nu$ is an attempt rate, derived below. Let $\nu=3.24\times10^{11}\ \mathrm{s^{-1}}$ and $T=300$ K, so that $kT=0.02585$ eV. A trap at $E=0.20$ eV empties in $7.1$ ns. A trap at $E=1.60$ eV, the middle of a 3.2 eV gap, needs $2.3\times10^{15}$ s, or 74 million years.

Now apply a 1 MHz signal, whose natural time is $1/\omega=0.16\ \mu$s, and a slow voltage sweep lasting some seconds. The first trap follows both. The second follows neither. A method that counts traps by the difference between the slow and the fast response counts neither of them.

\section{The belief and its appeal}

The high-low method measures the capacitance of a metal-oxide-semiconductor capacitor twice, once quasi-statically and once at high frequency. The belief is that every interface trap contributes to the first curve and none to the second. Their difference, corrected for the oxide, would then be the whole trap density $D$ at each energy.

The reasoning is sound if its two premises hold, and there is an energy range where they do. The subtraction itself also needs no model of the semiconductor, because the semiconductor capacitance cancels; only placing the result on an energy axis requires a reference for the band bending. The premises, however, concern response times, and these depend exponentially on energy. A wide gap contains more of that exponential than two fixed clocks can span.

The model is as follows. The capacitor is in the dark and has no holes, so traps exchange electrons with the conduction band alone. Boltzmann statistics hold, the trap degeneracy factor is one, $D$ is constant in energy, and the capture cross section $\sigma$ does not depend on temperature. Tunnelling into traps inside the oxide is left out, the band bending is taken as uniform over the interface, and series resistance is neglected. Energies are in eV, and trap depths are measured downward from the conduction-band edge. The depth of the Fermi level at the surface is $F=E_c-E_F$.

\section{Response times from detailed balance}

The surface electron density is $n_s=N_c e^{-F/kT}$. An empty trap captures at the rate $\sigma v n_s$, with $v$ the mean thermal speed. Let a filled trap emit at the rate $w$. Its occupancy $f$ obeys
\begin{equation}
\frac{df}{dt}=\sigma v n_s(1-f)-wf .
\label{rate}
\end{equation}
In equilibrium $f_0=1/(1+e^{(F-E)/kT})$, so $(1-f_0)/f_0=e^{(F-E)/kT}$. Setting $df/dt=0$ gives
\begin{equation}
w=\sigma v N_c e^{-F/kT}e^{(F-E)/kT}=\nu e^{-E/kT},\qquad \nu=\sigma vN_c .
\end{equation}
The Fermi level has dropped out, as it must for a property of the trap. The capture time is
\begin{equation}
\tau=\frac{1}{\sigma v n_s}=\frac{e^{F/kT}}{\nu}.
\end{equation}
It equals the emission time of a level at depth $F$. A level at the Fermi energy has both channels open at equal rates and relaxes in $\tau/2$.

The example uses round parameters of SiC size: three conduction valleys, each with density-of-states mass $m=0.4\,m_e$, and $\sigma=10^{-15}\ \mathrm{cm^2}$. Then
\begin{align}
N_c&=3\cdot2\left(\frac{2\pi mkT}{h^2}\right)^{3/2}=1.905\times10^{19}\ \mathrm{cm^{-3}},\\
v&=\sqrt{\frac{8kT}{\pi m}}=1.701\times10^{7}\ \mathrm{cm/s},
\end{align}
and the product $\sigma vN_c$ is the $\nu$ used above.

\section{The fast signal does not silence shallow traps}

Let a small signal raise $E_F$ by $kT\,\delta\eta\,e^{i\omega t}$, so that $n_s$ changes by the fraction $\delta\eta$. To first order, \eqref{rate} gives
\begin{equation}
i\omega\,\delta f=\frac{1-f_0}{\tau}\,\delta\eta-\left(\frac1\tau+w\right)\delta f .
\end{equation}
Equilibrium requires $w=(1-f_0)/(\tau f_0)$, so the bracket is $1/(\tau f_0)$. Multiplying by $\tau f_0$ and solving,
\begin{equation}
\delta f=\frac{f_0(1-f_0)}{1+i\omega\tau f_0}\,\delta\eta .
\end{equation}
To sum over levels, use $df_0/dE=f_0(1-f_0)/kT$, which turns the energy integral into one over occupancy. With $b=\omega\tau$,
\begin{equation}
\int D\,\delta f\,dE=D\,kT\,\delta\eta\int_0^1\frac{df_0}{1+ibf_0}
=D\,kT\,\delta\eta\,(S-il).
\end{equation}
Multiplying numerator and denominator by $1-ibf_0$ separates the parts:
\begin{align}
S&=\int_0^1\frac{df_0}{1+b^2f_0^2}=\frac{\arctan b}{b},\\
l&=\int_0^1\frac{bf_0\,df_0}{1+b^2f_0^2}=\frac{\ln(1+b^2)}{2b}.
\end{align}
$S$ is the fraction of traps that acts as a capacitance, and $l$ measures the loss from delayed response. For $b\ll1$, $S\simeq1-b^2/3$: the traps follow. For $b\gg1$, $S\simeq\pi/(2b)$: they stand still.

The lower limit of zero occupancy continues the trap band above $E_c$. The error is of order $e^{-F/kT}$, which is 0.3 per cent at $F=0.15$ eV, the shallowest depth used here.

At $F=0.20$ eV, $S=0.9993$. The ``high-frequency'' curve contains practically the full trap capacitance at this depth.

\section{The slow sweep does not wake deep traps}

Let the sweep start in accumulation, with the traps filled, and let $F$ grow at a constant rate $r$. A constant gate-voltage ramp would make $r$ vary; constancy is a simplification. Define
\begin{equation}
\Lambda=\ln\frac{\nu kT}{r},\qquad x=\frac F{kT}-\Lambda,\qquad y=\frac E{kT}-\Lambda .
\end{equation}
Since $dt=(kT/r)\,dx$, the capture rate per unit $x$ is $(\nu kT/r)e^{-F/kT}=e^{-x}$, and the emission rate is likewise $e^{-y}$. Thus
\begin{equation}
\frac{df}{dx}=e^{-x}(1-f)-e^{-y}f .
\end{equation}
This is linear, with integrating factor $\exp(-e^{-x}+e^{-y}x)$. The contribution of the remote past vanishes because capture was then very fast. Hence
\begin{equation}
f=\int_{-\infty}^x ds\,e^{-s}\exp\!\left[-(e^{-s}-e^{-x})-e^{-y}(x-s)\right].
\end{equation}
Substitute $z=e^{-s}-e^{-x}$, so that $dz=-e^{-s}ds$. The interval $u=x-s$ then satisfies $e^u=1+ze^x$, and
\begin{equation}
f=\int_0^\infty dz\,e^{-z}\exp(-u e^{-y}),\qquad u=\ln(1+ze^x).
\end{equation}

Now count the emptied levels. Start from a shallow level $y=-Y$, above which all are empty, and put $p=ue^{-y}$:
\begin{equation}
\int_{-Y}^{\infty}\!\left(1-e^{-ue^{-y}}\right)dy=\int_0^{ue^Y}\frac{1-e^{-p}}p\,dp\;\to\;Y+\ln u+\gamma
\end{equation}
for large $Y$, where $\gamma=0.577$ is Euler's constant. Averaging over $z$ and removing $Y$ shows that the traps are emptied, in total number, down to $y=M$, with
\begin{equation}
M(x)=\gamma+\int_0^\infty e^{-z}\ln\ln(1+ze^x)\,dz .
\end{equation}
The fraction of $D$ that responds to the sweep is the number emptied per unit advance of the Fermi level, $R=dM/dx$. With $q=ze^x$, for which $dq/dx=q$,
\begin{equation}
R(x)=\int_0^\infty e^{-z}\,\frac{q}{(1+q)\ln(1+q)}\,dz .
\label{R}
\end{equation}

When $x\ll0$, $q$ is small, the fraction in the integrand tends to one, and $R\to1$: the traps keep pace. When $x\gg1$, $\ln(1+q)\simeq x+\ln z$. Because $\int_0^\infty e^{-z}\ln z\,dz=-\gamma$,
\begin{equation}
R\simeq\frac1x+\frac{\gamma}{x^2}\simeq\frac1{x-\gamma}.
\end{equation}
The response fades slowly, but this tail is not a weak view of deep traps. With $r=0.1$ eV/s, $\Lambda=25.15$, and midgap lies at $x=36.74$. There $R=0.0277$, while the emptied depth is
\begin{equation}
kT(\Lambda+M)=0.758\ \mathrm{eV}.
\end{equation}
The Fermi level stands at 1.60 eV, but the charge being collected comes from levels near 0.76 eV that are still emitting. The method assigns it to midgap. Direct integration of the rate equation for a dense set of traps gives the same $R$, 0.0277. It starts from equilibrium at $x=-16$, or $F=0.24$ eV; this is slightly past flat bands, but the traps still keep pace there, so the result is that of a sweep begun in accumulation.

\section{What the subtraction returns}

The traps lie in parallel with the semiconductor capacitance $C_s$, and the oxide capacitance $C_{ox}$ is in series with both. All are per unit area. Let $C_{it}=e^2D$ be the capacitance of traps that follow fully; with $D$ per eV, its value in SI units is the elementary charge times $D$. Both curves are taken during the same sweep and hence at the same band bending.

For the slow curve the inner capacitance is $C_s+C_{it}R$, and removing the oxide recovers it:
\begin{equation}
\left(\frac1{C_L}-\frac1{C_{ox}}\right)^{-1}=C_s+C_{it}R .
\end{equation}
For the fast curve the inner admittance is $i\omega(B-ig)$, with $B=C_s+C_{it}S$ and $g=C_{it}l$. The series combination has the complex capacitance
\begin{equation}
\frac{C_{ox}(B-ig)}{C_{ox}+B-ig}=C_{ox}-\frac{C_{ox}^2}{C_{ox}+B-ig}.
\end{equation}
A meter reporting parallel capacitance gives the real part,
\begin{equation}
C_H=C_{ox}-\frac{C_{ox}^2(C_{ox}+B)}{(C_{ox}+B)^2+g^2}.
\end{equation}
The usual oxide correction treats $C_H$ as lossless:
\begin{align}
\left(\frac1{C_H}-\frac1{C_{ox}}\right)^{-1}
&=\frac{C_{ox}C_H}{C_{ox}-C_H}=\frac{C_{ox}^2}{C_{ox}-C_H}-C_{ox}\nonumber\\
&=\frac{(C_{ox}+B)^2+g^2}{C_{ox}+B}-C_{ox}=B+\frac{g^2}{C_{ox}+B}.
\end{align}
Subtracting the two results and dividing by $C_{it}$ gives the apparent density:
\begin{equation}
\boxed{\frac{D_{HL}}D=R-S-\frac{C_{it}\,l^2}{C_{ox}+C_s+C_{it}S}}
\label{main}
\end{equation}
The belief amounts to $R=1$ and $S=l=0$. Since $R\le1$ and the other two terms are subtracted, the result cannot exceed one for the flat density and the sweep direction assumed here, from accumulation into depletion. On a return sweep from midgap at the same rate the emptied levels refill together once capture becomes fast, and for the parameters used below the slow response reaches about 2.2 near $F=0.64$ eV, after being slightly negative at greater depth. (A density that falls steeply with depth can be overestimated at deep levels, because the charge collected there comes from shallower ones.) The last term is less obvious than the others: traps that lag enough to dissipate raise the apparent high-frequency capacitance and so hide a further part of $D$.

$S$ and $l$ assumed equilibrium occupancy, which fails once the sweep leaves traps behind. This sets in gradually: at $x=-4$, $R$ is still 0.99, but $b$ is already $3\times10^4$, and it grows as the sweep goes on. The linearized rate equation bounds each trap's response by $(1-f)\delta\eta/b$, so the fast signal is negligible there whatever the occupancy.

One more quantity is needed, $C_s$. Let $\theta=(F-F_b)/kT$ be the upward band bending, $F_b$ the bulk value of $F$, $N_D$ the density of donors, all taken to be ionized, and $V_T=kT/e$. Poisson's equation is $V_T\theta''=(eN_D/\varepsilon_s)(1-e^{-\theta})$. Multiplying by $2V_T\theta'$ and integrating from the bulk, where $\theta=\theta'=0$,
\begin{equation}
(V_T\theta')^2=\frac{2eN_DV_T}{\varepsilon_s}(\theta+e^{-\theta}-1).
\end{equation}
The surface charge has magnitude $\varepsilon_sV_T|\theta'|$. Differentiating it with respect to $V_T\theta$ gives
\begin{equation}
C_s=\sqrt{\frac{\varepsilon_seN_D}{V_T}}\;\frac{|1-e^{-\theta}|}{\sqrt{2(\theta+e^{-\theta}-1)}} .
\end{equation}

\section{The numbers}

Let $D=10^{12}\ \mathrm{cm^{-2}\,eV^{-1}}$, $N_D=10^{16}\ \mathrm{cm^{-3}}$, the oxide be 50 nm thick, and the relative permittivities be 3.9 for the oxide and 10 for the semiconductor. Then $C_{ox}=6.906\times10^{-8}$ and $C_{it}=1.602\times10^{-7}\ \mathrm{F/cm^2}$.

At $F=0.30$ eV, $b=2.125$, $S=0.5322$, $l=0.4018$, $R=1.0000$ and $C_s=9.289\times10^{-8}\ \mathrm{F/cm^2}$. In units of $10^{-8}\ \mathrm{F/cm^2}$, the loss term is
\begin{equation}
\frac{16.02\times0.4018^2}{6.906+9.289+16.02\times0.5322}=0.105,
\end{equation}
so $D_{HL}/D=1-0.532-0.105=0.363$. As a test, the trap responses were simulated in time, inserted in the complex circuit, and put through the oxide correction. The two measured capacitances are then $5.426$ and $5.100$ in the same units, and the extracted fraction is again 0.363.

Over the upper half of the gap:
\begin{center}
\begin{tabular}{cccc}
$F$ (eV) & $\tau$ (s) & $R$ & $D_{HL}/D$\\ \hline
0.20 & $7.1\times10^{-9}$ & 1.000 & 0.0005\\
0.30 & $3.4\times10^{-7}$ & 1.000 & 0.363\\
0.50 & $7.8\times10^{-4}$ & 0.999 & 0.998\\
0.60 & $3.7\times10^{-2}$ & 0.941 & 0.941\\
0.80 & $85$ & 0.204 & 0.204\\
1.00 & $1.9\times10^{5}$ & 0.078 & 0.078\\
1.60 & $2.3\times10^{15}$ & 0.028 & 0.028
\end{tabular}
\end{center}
The true density is flat, yet the measured one is a hump. Averaged from 0.15 eV to midgap, the method returns 31 per cent of the traps. Near 0.5 eV it is accurate, which is why it can inspire confidence. The digits depend on the idealizations. Averaging over Gaussian fluctuations of the surface potential of 2 to 3 $kT$ raises the entry at 0.20 eV to 0.04--0.10 and that at 0.30 eV to 0.43--0.45, while the depths of half visibility move by 0.01 eV or less. A constant gate-voltage ramp of 0.14 to 0.4 V/s in place of constant $r$ gives $R=0.15$--$0.19$ at 0.80 eV and 0.023--0.024 at midgap. With the same $\nu$ and sweep, a semiconductor whose half-gap was below about 0.6 eV would show little of the deep failure.

The deep traps are electrically present all the same. With the Fermi level at midgap, the traps together hold $N=8.42\times10^{11}$ electrons per $\mathrm{cm^2}$ more than in equilibrium, as many as would fill every level between 0.758 and 1.60 eV. At given band bending this negative charge moves the gate voltage up by
\begin{equation}
\frac{eN}{C_{ox}}=\frac{1.602\times10^{-19}\times8.42\times10^{11}}{6.906\times10^{-8}}\ \mathrm V=1.95\ \mathrm V .
\end{equation}
Both curves shift together, so the shift does not appear in their difference at given band bending.

\section{Moving the window}

At least half of $D$ is visible between 0.311 and 0.703 eV for $\sigma=10^{-15}\ \mathrm{cm^2}$. For $10^{-17}\ \mathrm{cm^2}$ the range is 0.188 to 0.584 eV, and for $10^{-13}\ \mathrm{cm^2}$ it is 0.431 to 0.822 eV. The upper edge is set by $x$, so a hundredfold larger $\sigma$ moves it by $kT\ln100=0.119$ eV. The lower edge moves slightly more, by 0.123 eV and 0.120 eV in the two steps; the small difference comes from $C_s$, which is larger at small $F$ and there weakens the loss term.

Shallow and ultrafast are therefore different properties. A trap at 0.20 eV with $\sigma=10^{-17}\ \mathrm{cm^2}$ has $\tau=0.7\ \mu$s and lies inside its window. With $10^{-13}\ \mathrm{cm^2}$ it has $\tau=0.07$ ns and lies far outside.

To reveal half the traps at 0.20 eV one can speed up the fast clock. This takes 64 MHz for $\sigma=10^{-15}\ \mathrm{cm^2}$ and 6.4 GHz for $10^{-13}\ \mathrm{cm^2}$. These figures neglect series resistance: with $10^{-3}\ \Omega\,\mathrm{cm^2}$ left uncorrected, the extraction gives 0.52 at 64 MHz, but at 6.4 GHz $\omega R_sC_{ox}\approx2.8$ and the resistance dominates the measurement. Or one can slow the traps: for the smaller of these cross sections, cooling to 206 K suffices at 1 MHz.

Deep traps need the opposite. A slower sweep helps little, since a tenfold reduction of $r$ moves the upper edge by $kT\ln10=0.06$ eV. Heating acts on the exponent itself. Half visibility at midgap is reached at 631 K if electrons alone are exchanged. That condition is doubtful there: the valence band is as far from midgap as the conduction band, so with a similar attempt rate holes are emitted as fast as electrons. The figure is an estimate within the model.

No single temperature considered here serves both ends. Cooling uncovers the fast states and freezes more of the deep ones; heating does the reverse. A small high-low difference at room temperature thus shows that few traps respond between the two clocks. It says almost nothing about the traps outside them. The full numerical output follows.

\section*{Values computed for the example and the checks}
\begin{verbatim}
gap 3.2 eV, T 300 K, kT 0.02585 eV
mass 0.4 m_e, valleys 3, donors 1e+16 cm^-3
oxide 50 nm, relative permittivities: oxide 3.9, semiconductor 10
true D 1.0e+12 cm^-2 eV^-1, sigma 1e-15 cm^2
frequency 1e+06 Hz, sweep rate 0.1 eV/s
Nc 1.905e+19 cm^-3, mean speed 1.701e+07 cm/s
attempt rate nu 3.240e+11 1/s
ln(nu kT/r) 25.151, bulk F 0.1952 eV
Cox 6.906e-08 F/cm^2, Cit 1.602e-07 F/cm^2
band-edge error scale exp(-F/kT) at 0.15 eV: 0.0030
F (eV) | tau (s) | R | S | apparent D (cm^-2 eV^-1)
0.15 | 1.02e-09 | 1.0000 | 1.000e+00 | 1.13e+07
0.20 | 7.07e-09 | 1.0000 | 9.993e-01 | 4.81e+08
0.30 | 3.38e-07 | 1.0000 | 5.322e-01 | 3.63e+11
0.40 | 1.62e-05 | 1.0000 | 1.535e-02 | 9.82e+11
0.50 | 7.75e-04 | 0.9985 | 3.227e-04 | 9.98e+11
0.60 | 3.71e-02 | 0.9410 | 6.745e-06 | 9.41e+11
0.80 | 8.49e+01 | 0.2037 | 2.945e-09 | 2.04e+11
1.00 | 1.94e+05 | 0.0781 | 1.286e-12 | 7.81e+10
1.60 | 2.33e+15 | 0.0277 | 1.071e-22 | 2.77e+10
midgap tau in years: 7.40e+07
demo depth F 0.30 eV: omega*tau 2.125
  S 0.5322, l 0.4018
  Cs 9.289e-08 F/cm^2
  simulated C_low 5.4258e-08 F/cm^2
  simulated C_high 5.0995e-08 F/cm^2
  D_HL/D: simulated 0.3632, formula 0.3632
  part hidden by loss 0.1046
window with at least half of D visible:
  sigma 1e-17 cm^2: 0.188 to 0.584 eV below Ec
  sigma 1e-15 cm^2: 0.311 to 0.703 eV below Ec
  sigma 1e-13 cm^2: 0.431 to 0.822 eV below Ec
sweep to midgap: x 36.74, R simulated 0.02769, formula 0.02769
  tail estimate 1/(x-gamma) 0.02765
  depth actually emptied 0.758 eV below Ec
  frozen excess electrons 8.421e+11 cm^-2
  common voltage shift 1.954 V
mean of D_HL/D from 0.15 eV to midgap 0.306
to see half of the traps at 0.20 eV:
  sigma 1e-15 cm^2: tau 7.07e-09 s, frequency 6.42e+07 Hz
  sigma 1e-13 cm^2: tau 7.07e-11 s, frequency 6.42e+09 Hz
  or cool to 206 K at 1e+06 Hz, sigma 1e-15 cm^2
to see half at midgap: heat to 631 K (electron exchange alone)
\end{verbatim}
